# Why too-shallow gallium d states shrink the semilocal GaN gap: a numerical check

```python
"""
Result under test: p-d repulsion in a zinc-blende crystal at Gamma.
The valence maximum is raised by
    push = sqrt(Delta^2/4 + V^2) - Delta/2,
Delta = (valence maximum without d coupling) - (d level), V = coupling.
The s-like conduction edge at Gamma is untouched, so the gap falls by push.
A d level that is too shallow (Delta too small) therefore shrinks the gap.
The formulas are compared with a 13-orbital nearest-neighbour crystal model:
cation s, p, d and anion s, p, all orthonormal, energies in eV.
A second part evaluates the PBE self-interaction shift of single orbitals,
U + d Exc[f n]/df at f = 1, for Slater-type orbitals (atomic units inside).
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.special import factorial
from pyscf.dft import libxc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------------- crystal model: round parameters in eV ----------------
CATION_S, CATION_P = 1.5, 10.0
ANION_S, ANION_P = -14.5, 1.6
SS, SP_CATION_S, SP_ANION_S = -1.5, 3.0, 2.5
PP_SIGMA, PP_PI = 4.5, -0.75
SD_SIGMA, PD_SIGMA, PD_PI = -1.5, -1.5, 0.7
D_DEEP, D_SHALLOW = -16.0, -13.0

BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)


def d_tensors():
    """Unit-norm symmetric traceless tensors: yz, zx, xy, x2-y2, 3z2-r2."""
    tensors = []
    for i, j in ((1, 2), (2, 0), (0, 1)):
        q = np.zeros((3, 3))
        q[i, j] = q[j, i] = 1 / np.sqrt(2)
        tensors.append(q)
    tensors.append(np.diag([1.0, -1.0, 0.0]) / np.sqrt(2))
    tensors.append(np.diag([-1.0, -1.0, 2.0]) / np.sqrt(6))
    return tensors


def bond_block(n, d_scale):
    """Hopping from 9 cation orbitals to 4 anion orbitals along unit vector n."""
    t = np.zeros((9, 4))
    t[0, 0] = SS
    t[0, 1:] = SP_CATION_S * n
    t[1:4, 0] = -SP_ANION_S * n
    t[1:4, 1:] = PP_PI * np.eye(3) + (PP_SIGMA - PP_PI) * np.outer(n, n)
    for i, q in enumerate(d_tensors()):
        qn = q @ n
        sigma = np.sqrt(1.5) * (n @ qn)
        pi_vector = np.sqrt(2) * (qn - n * (n @ qn))
        t[4 + i, 0] = d_scale * SD_SIGMA * sigma
        t[4 + i, 1:] = -d_scale * (PD_SIGMA * sigma * n + PD_PI * pi_vector)
    return t


def hamiltonian(d_level, d_scale=1.0, k=(0.0, 0.0, 0.0)):
    """Bloch Hamiltonian; k in units of 2 pi / lattice constant."""
    h = np.diag([CATION_S] + [CATION_P] * 3 + [d_level] * 5
                + [ANION_S] + [ANION_P] * 3).astype(complex)
    block = sum(bond_block(b / np.sqrt(3), d_scale)
                * np.exp(2j * np.pi * np.dot(k, b) / 4) for b in BONDS)
    h[:9, 9:] = block
    h[9:, :9] = block.conj().T
    return h


def gamma_data(d_level, d_scale=1.0):
    """Valence top, conduction edge, d weight of top, coupled d(t2) level."""
    e, c = np.linalg.eigh(hamiltonian(d_level, d_scale))
    weight = np.mean(np.sum(abs(c[4:9, 6:9])**2, axis=0))
    t2_weight = np.sum(abs(c[4:7, :])**2, axis=0)
    return e[8], e[9], weight, np.mean(e[t2_weight > 0.5])


def push(delta, v):
    return np.sqrt(delta**2 / 4 + v**2) - delta / 2


# coupling sum from the assembled crystal against the closed expression
h_gamma = hamiltonian(D_SHALLOW)
pd_assembled = abs(h_gamma[4, 10])
pd_formula = abs(4 / 3 * PD_SIGMA - 8 / (3 * np.sqrt(3)) * PD_PI)
assert abs(pd_assembled - pd_formula) < 1e-12

# valence state without d coupling: anion p mixed with cation p
pp_gamma = 4 / 3 * (PP_SIGMA + 2 * PP_PI)
e_pp, c_pp = np.linalg.eigh([[ANION_P, pp_gamma], [pp_gamma, CATION_P]])
valence_free = e_pp[0]
anion_amplitude = abs(c_pp[0, 0])
v_eff = anion_amplitude * pd_formula
top0, cond0, _, _ = gamma_data(D_SHALLOW, 0.0)
assert abs(top0 - valence_free) < 1e-10
gap_free = cond0 - top0

results = {}
for name, level in (("deep", D_DEEP), ("shallow", D_SHALLOW)):
    top, cond, weight, d_coupled = gamma_data(level)
    delta = valence_free - level
    p2 = push(delta, v_eff)
    w2 = p2 / (delta + 2 * p2)
    full_push = top - top0
    # conduction edge unaffected; two-level push and weight hold
    assert abs(cond - cond0) < 1e-10
    # tolerance: neglected coupling of d to the distant antibonding p state
    assert abs(full_push - p2) < 0.01
    assert abs(weight - w2) < 0.002
    assert abs(weight * (top - d_coupled) - full_push) < 0.01
    # slope of the gap with the d level is minus the d weight
    step = 1e-3
    plus, minus = gamma_data(level + step), gamma_data(level - step)
    slope = ((plus[1] - plus[0]) - (minus[1] - minus[0])) / (2 * step)
    assert abs(slope + weight) < 1e-6
    results[name] = dict(delta=delta, p2=p2, w2=w2, full=full_push,
                         weight=weight, gap=cond - top, slope=slope,
                         sep=top - d_coupled, second=v_eff**2 / delta)

deep, shallow = results["deep"], results["shallow"]
d_error = D_SHALLOW - D_DEEP
loss_full = deep["gap"] - shallow["gap"]
loss_two = shallow["p2"] - deep["p2"]
assert abs(loss_full - loss_two) < 0.005
lower, upper = deep["weight"] * d_error, shallow["weight"] * d_error
assert lower < loss_full < upper

# d level removed to great depth: the gap recovers the whole push, no more
far = gamma_data(-1e6)
assert abs((far[1] - far[0]) - gap_free) < 1e-4
assert loss_full < shallow["full"]

# stronger coupling at the shallow position
strong = gamma_data(D_SHALLOW, 1.1)
gap_strong = strong[1] - strong[0]
extra_strong = shallow["gap"] - gap_strong
extra_two = push(shallow["delta"], 1.1 * v_eff) - shallow["p2"]
assert abs(extra_strong - extra_two) < 0.005
dv = 1e-4
dpush_dv = (push(shallow["delta"], v_eff + dv)
            - push(shallow["delta"], v_eff - dv)) / (2 * dv)
w = shallow["w2"]
assert abs(dpush_dv - 2 * np.sqrt(w * (1 - w))) < 1e-7

# away from Gamma the conduction state does respond to d coupling
off_shifts = []
for k in ((0.25, 0.25, 0.25), (0.5, 0.5, 0.5), (1.0, 0.0, 0.0)):
    with_d = np.linalg.eigvalsh(hamiltonian(D_SHALLOW, 1.0, k))[9]
    without = np.linalg.eigvalsh(hamiltonian(D_SHALLOW, 0.0, k))[9]
    off_shifts.append(abs(with_d - without))
assert max(off_shifts) > 1e-3


# ---------------- self-interaction of one orbital ----------------
def orbital_self_terms(n, l, zeta, functional):
    """Return U, Exc and dExc/df in hartree for an m = 0 Slater orbital."""
    norm = (2 * zeta)**(2 * n + 1) / factorial(2 * n)
    x, wx = np.polynomial.legendre.leggauss(120)
    legendre = np.polynomial.Legendre.basis
    pl, dpl = legendre(l)(x), legendre(l).deriv()(x)
    ang = (2 * l + 1) / (4 * np.pi) * pl**2
    dang = (2 * l + 1) / (4 * np.pi) * 2 * pl * dpl

    r = np.linspace(1e-6, 25 / zeta, 20001)
    radial = norm * r**(2 * n) * np.exp(-2 * zeta * r)
    u = 0.0
    for k in range(0, 2 * l + 1, 2):
        moment = 2 * np.pi * np.sum(wx * ang * legendre(k)(x))
        inner = cumulative_trapezoid(radial * r**k, r, initial=0)
        u += moment**2 * 2 * trapezoid(radial * inner / r**(k + 1), r)

    y, wy = np.polynomial.legendre.leggauss(240)
    rr = (y + 1) * 12.5 / zeta
    wr = wy * 12.5 / zeta
    r2 = norm * rr**(2 * n - 2) * np.exp(-2 * zeta * rr)
    rho = np.outer(r2, ang)
    grad_r = np.outer(r2 * ((2 * n - 2) / rr - 2 * zeta), ang)
    grad_t = np.outer(r2 / rr, dang * np.sqrt(1 - x**2))
    grad = np.sqrt(grad_r**2 + grad_t**2)
    volume = 2 * np.pi * np.outer(wr * rr**2, wx).ravel()

    def exc_energy(f):
        up = np.zeros((4, rho.size))
        up[0], up[1] = f * rho.ravel(), f * grad.ravel()
        spin_density = np.array([up, np.zeros_like(up)])
        if functional == "lda,":
            spin_density = spin_density[:, 0]
        exc = libxc.eval_xc(functional, spin_density, spin=1, deriv=1)[0]
        return np.sum(volume * up[0] * exc)

    h = 0.01
    slope_f = (exc_energy(1 + h) - exc_energy(1 - h)) / (2 * h)
    return u, exc_energy(1.0), slope_f


# closed results for the hydrogen 1s density check quadrature and functional
u_h, _, slope_h = orbital_self_terms(1, 0, 1.0, "lda,")
assert abs(u_h - 5 / 8) < 1e-4
exact_slope = -(6 / np.pi)**(1 / 3) * 27 / 64 * np.pi**(-1 / 3)
assert abs(slope_h - exact_slope) < 2e-4

ZETA_P, ZETA_D = 2.0, 5.0
self_data = {}
for name, n, l, zeta in (("2p", 2, 1, ZETA_P), ("3d", 3, 2, ZETA_D)):
    u, exc, slope_f = orbital_self_terms(n, l, zeta, "pbe,pbe")
    shift = u + slope_f
    energy_error = u / 2 + exc
    assert shift > 0 and abs(energy_error) < 0.5 * shift
    self_data[name] = (u * HARTREE_EV, slope_f * HARTREE_EV,
                       shift * HARTREE_EV, energy_error * HARTREE_EV)
assert self_data["3d"][2] > self_data["2p"][2]
# compactness is the cause: the same 3d shape made diffuse shifts less
u_diff, _, s_diff = orbital_self_terms(3, 2, ZETA_D / 2, "pbe,pbe")
shift_diffuse = (u_diff + s_diff) * HARTREE_EV
assert 0 < shift_diffuse < self_data["3d"][2]

# ---------------- printed results ----------------
print("MODEL INPUTS (eV)")
print(f"cation s, p levels: {CATION_S:.1f}, {CATION_P:.1f}")
print(f"anion s, p levels: {ANION_S:.1f}, {ANION_P:.1f}")
print(f"ss sigma: {SS:.2f}; pp sigma, pi: {PP_SIGMA:.2f}, {PP_PI:.2f}")
print(f"sp, cation s / anion s: {SP_CATION_S:.1f}, {SP_ANION_S:.1f}")
print(f"sd sigma: {SD_SIGMA:.1f}; pd sigma, pi: {PD_SIGMA:.1f}, {PD_PI:.1f}")
print(f"d level deep, shallow: {D_DEEP:.1f}, {D_SHALLOW:.1f}")
print("COUPLING")
print(f"pp coupling at Gamma: {pp_gamma:.3f} eV")
print(f"d-free valence maximum: {valence_free:.3f} eV")
print(f"d-free gap: {gap_free:.3f} eV")
print(f"pd coupling at Gamma: {pd_formula:.4f} eV")
print(f"anion amplitude: {anion_amplitude:.4f}")
print(f"effective coupling V: {v_eff:.4f} eV")
for name in ("deep", "shallow"):
    q = results[name]
    print(f"{name.upper()} d LEVEL")
    print(f"Delta: {q['delta']:.2f} eV")
    print(f"push, two-level: {q['p2']:.4f} eV")
    print(f"push, V^2/Delta: {q['second']:.4f} eV")
    print(f"push, 13 orbitals: {q['full']:.4f} eV")
    print(f"d weight, two-level: {100 * q['w2']:.3f} %")
    print(f"d weight, 13 orbitals: {100 * q['weight']:.3f} %")
    print(f"coupled-level separation D, 13 orbitals: {q['sep']:.3f} eV")
    print(f"gap, two-level: {gap_free - q['p2']:.4f} eV")
    print(f"gap, 13 orbitals: {q['gap']:.4f} eV")
print("EFFECT OF THE d-LEVEL ERROR")
print(f"d level too high by: {d_error:.1f} eV")
print(f"extra gap loss, two-level: {loss_two:.4f} eV")
print(f"extra gap loss, 13 orbitals: {loss_full:.4f} eV")
print(f"bounds from d weights: {lower:.4f} to {upper:.4f} eV")
print(f"further loss, V up 10 %, two-level: {extra_two:.4f} eV")
print(f"further loss, V up 10 %, 13 orb.: {extra_strong:.4f} eV")
print(f"largest off-Gamma conduction shift: {max(off_shifts):.4f} eV")
print("PBE SELF-INTERACTION, MODEL ORBITALS")
print(f"exponents 2p, 3d: {ZETA_P:.1f}, {ZETA_D:.1f} 1/bohr")
for name in ("2p", "3d"):
    a = self_data[name]
    print(f"{name} U, dExc/df: {a[0]:.2f}, {a[1]:.2f} eV")
    print(f"{name} level shift: {a[2]:.2f} eV; energy error: {a[3]:.2f} eV")
print(f"3d shift at half the exponent: {shift_diffuse:.2f} eV")
print(f"3d minus 2p shift: {self_data['3d'][2] - self_data['2p'][2]:.2f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
MODEL INPUTS (eV)
cation s, p levels: 1.5, 10.0
anion s, p levels: -14.5, 1.6
ss sigma: -1.50; pp sigma, pi: 4.50, -0.75
sp, cation s / anion s: 3.0, 2.5
sd sigma: -1.5; pd sigma, pi: -1.5, 0.7
d level deep, shallow: -16.0, -13.0
COUPLING
pp coupling at Gamma: 4.000 eV
d-free valence maximum: 0.000 eV
d-free gap: 3.500 eV
pd coupling at Gamma: 3.0777 eV
anion amplitude: 0.9285
effective coupling V: 2.8576 eV
DEEP d LEVEL
Delta: 16.00 eV
push, two-level: 0.4950 eV
push, V^2/Delta: 0.5104 eV
push, 13 orbitals: 0.4916 eV
d weight, two-level: 2.914 %
d weight, 13 orbitals: 2.874 %
coupled-level separation D, 13 orbitals: 17.032 eV
gap, two-level: 3.0050 eV
gap, 13 orbitals: 3.0084 eV
SHALLOW d LEVEL
Delta: 13.00 eV
push, two-level: 0.6004 eV
push, V^2/Delta: 0.6281 eV
push, 13 orbitals: 0.5954 eV
d weight, two-level: 4.228 %
d weight, 13 orbitals: 4.159 %
coupled-level separation D, 13 orbitals: 14.245 eV
gap, two-level: 2.8996 eV
gap, 13 orbitals: 2.9046 eV
EFFECT OF THE d-LEVEL ERROR
d level too high by: 3.0 eV
extra gap loss, two-level: 0.1054 eV
extra gap loss, 13 orbitals: 0.1038 eV
bounds from d weights: 0.0862 to 0.1248 eV
further loss, V up 10 %, two-level: 0.1197 eV
further loss, V up 10 %, 13 orb.: 0.1176 eV
largest off-Gamma conduction shift: 0.0819 eV
PBE SELF-INTERACTION, MODEL ORBITALS
exponents 2p, 3d: 2.0, 5.0 1/bohr
2p U, dExc/df: 21.30, -15.17 eV
2p level shift: 6.13 eV; energy error: -1.22 eV
3d U, dExc/df: 37.62, -28.91 eV
3d level shift: 8.71 eV; energy error: -3.91 eV
3d shift at half the exponent: 4.25 eV
3d minus 2p shift: 2.58 eV
ALL CHECKS PASSED
```
